# Defect relaxation volume from the residual stress of a fixed supercell

## One odd spring in a ring

Take $N$ springs joined end to end and closed into a ring of fixed length $L=Na$. All but one have natural length $a$ and stiffness $K$. The odd one, the "defect", has natural length $a+\delta$ and stiffness $K'$. The joints move until every spring carries the same tension $T$. An ordinary spring then has length $a+T/K$ and the odd one $a+\delta+T/K'$. Their sum must be $Na$:

$$(N-1)\left(a+\frac TK\right)+a+\delta+\frac{T}{K'}=Na .$$

The terms in $a$ cancel, so

$$T=-\frac{\delta}{(N-1)/K+1/K'} .$$

For $\delta>0$ the ring is compressed, $T<0$. Cut the ring open and every spring takes its natural length: the chain grows by $\delta$, whatever $N$ is.

Can $\delta$ be read from $T$ without cutting the ring? Define the dipole $P=-LT$. The modulus of the ordinary chain is $C=Ka$, because a strain $\varepsilon$ stores $\tfrac12K(a\varepsilon)^2$ in each length $a$. With $\kappa=K/K'$,

$$\frac PC=\frac{Na}{Ka}\,\frac{K\delta}{N-1+\kappa}=\frac{\delta}{1+(\kappa-1)/N}.$$

The tension falls as $1/N$, but tension times length tends to a constant, and that constant divided by the host modulus is the length change of the free chain. The error is of relative order $1/N$ and comes from the changed stiffness. For $K'=K$ it vanishes at every $N$. For a very soft defect one needs $N\gg\kappa$: a nearly missing spring transmits almost no force, and a short ring hides its $\delta$.

The joints must be free to move. If they are frozen at spacing $a$, only the odd spring is stressed, with tension $-K'\delta$. The derivative of the energy with respect to a uniform strain is then $-K'\delta a$, which gives a dipole $K'a\delta$ instead of $Ka\delta$.

## The same quantity in a crystal

A periodic supercell of volume $V_0$ contains one neutral defect. Its lattice vectors are those of the unstressed host. Under a small symmetric strain $\varepsilon$ the atoms sit at

$$\mathbf x_a=(1+\varepsilon)\mathbf R_a+\mathbf u_a ,$$

with $\mathbf R_a$ the host sites. Let $E(\varepsilon,u)$ be the energy and $E(\varepsilon)=\min_uE(\varepsilon,u)$, reached at $u(\varepsilon)$. The chain rule gives

$$\frac{dE}{d\varepsilon_{ij}}=\frac{\partial E}{\partial\varepsilon_{ij}}+\sum_a\frac{\partial E}{\partial\mathbf u_a}\cdot\frac{d\mathbf u_a}{d\varepsilon_{ij}}=\frac{\partial E}{\partial\varepsilon_{ij}},$$

because the forces $-\partial E/\partial\mathbf u_a$ vanish at the minimum. One calculation at zero strain therefore supplies the slope of the relaxed energy. In an electronic-structure calculation the same argument covers the electronic variables, provided the energy is stationary in them. If the basis functions change with strain, that change belongs to the explicit derivative.

Counting tension positive, the mean stress is $\sigma_{ij}=V_0^{-1}\partial E/\partial\varepsilon_{ij}$. The elastic dipole tensor is

$$P_{ij}=-V_0\left(\sigma^{\rm defect}_{ij}-\sigma^{\rm host}_{ij}\right)=-\frac{d(E_{\rm defect}-E_{\rm host})}{d\varepsilon_{ij}} .$$

It has the unit of energy. A defect that pushes outward leaves the fixed cell under compression and has positive diagonal elements. To first order its energy in an outside strain is $-P_{ij}\varepsilon_{ij}$, written $-P:\varepsilon$ below. The ring is the one-dimensional case, with $L$ for $V_0$ and $T$ for $\sigma$.

## A crystal to try it on

Diamond with a substitutional defect of the symmetry of neutral nitrogen serves as the case: one bond of the impurity, along $[111]$, prefers to be long and three prefer to be short. The energy is of Keating form,

$$E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}\left(w^2-l^2\right)^2+\sum_{\rm angles}\frac{3\beta}{8d^2}\left(\mathbf w_p\cdot\mathbf w_q+\frac{l_pl_q}{3}\right)^2 .$$

Here $\mathbf w$ are bond vectors, $d=0.1546$ nm is the host bond and $l$ the preferred length: $d$ in the host, $1.30\,d$ for the long defect bond and $0.97\,d$ for the short ones. The constants are $a=0.357$ nm, $\alpha=130$ N/m and $\beta=85$ N/m.

The bulk modulus follows by hand. Scale all lengths by $1+e$. To first order $w^2-d^2=2ed^2$, so a bond stores $\tfrac32\alpha e^2d^2$. An angle has $\mathbf w_p\cdot\mathbf w_q=-d^2/3$, which changes by $-2ed^2/3$, so it stores $\tfrac16\beta e^2d^2$. Each atom has two bonds and six angles, hence energy $(3\alpha+\beta)e^2d^2$ in volume $a^3/8$. With $d^2=3a^2/16$ the energy density is $3(3\alpha+\beta)e^2/(2a)$. It must equal $\tfrac12B(3e)^2$, since the volume strain is $3e$. Therefore

$$B=\frac{3\alpha+\beta}{3a}=\frac{475\ \mathrm{N/m}}{1.071\times10^{-9}\ \mathrm m}=443.5\ \mathrm{GPa}=2768\ \mathrm{eV/nm^3},$$

in agreement with the computed host stresses.

In the relaxed 64-atom cell the stress gives $\mathrm{Tr}\,P=14.797$ eV and $P_{xy}=7.332$ eV. Finite differences of the relaxed energy, which use no stress, give the same values to the printed digits. For the shear, $\varepsilon_{xy}=\varepsilon_{yx}=h$ changes the energy by $-2P_{xy}h$, so the slope is halved.

Relaxation matters here too. In the 512-atom cell the relaxed trace is 14.77 eV. With the atoms frozen on host sites it is 17.52 eV, which is 19% larger. This gap comes from the large misfit in an energy that is not quadratic in the bond lengths. The constants $\alpha$ and $\beta$ are the same at the defect, and for a weak misfit the frozen and relaxed traces coincide, as in the ring with $K'=K$. The shear elements differ even then, because of the internal displacement treated next.

## Why it is called a dipole

Suppose the host is harmonic and the defect adds an energy $W$ that depends on the positions of nearby atoms. Then

$$E=\frac{V_0}{2}\,\varepsilon:C^0:\varepsilon-(D\varepsilon)\cdot u+\frac12u\cdot\Phi u+W(\mathbf x).$$

$C^0$ is the host stiffness with atoms carried along uniformly, $\Phi$ the force-constant matrix, and $D\varepsilon$ the forces that a uniform strain produces inside the host cell. At $\varepsilon=0$ the relaxed displacements $u^*$ obey $\Phi u^*+\partial W/\partial u=0$. The forces that would hold the perfect host in this pattern are thus

$$f=\Phi u^*=-\frac{\partial W}{\partial u} .$$

Now differentiate the energy along a strain $e$ at fixed $u^*$. The first term gives nothing at $\varepsilon=0$. In $W$, atom $a$ moves by $e\mathbf R_a$. Hence

$$-P:e=-(De)\cdot u^*-\sum_a\mathbf f_a\cdot e\mathbf R_a .$$

Without a defect, the host under strain $e$ relaxes internally by $\lambda$, where $\Phi\lambda=De$. Since $\Phi$ is symmetric, $(De)\cdot u^*=\lambda\cdot\Phi u^*=\lambda\cdot f$, and

$$P:e=\sum_a\mathbf f_a\cdot\left(e\mathbf R_a+\boldsymbol\lambda_a\right).$$

This is force times lever arm, with a correction for the host's internal displacement. The forces sum to zero, because $\Phi$ does not respond to a rigid shift, so the origin of $\mathbf R_a$ does not matter.

Two limits show when the correction counts. With one atom per primitive cell, uniform strain cannot shift atoms relative to one another, and $\lambda=0$. In diamond it can shift one sublattice against the other. Hydrostatic strain keeps the tetrahedral symmetry of each site, which allows no preferred direction for such a shift, so $\lambda=0$ and

$$\mathrm{Tr}\,P=\sum_a\mathbf f_a\cdot\mathbf R_a .$$

Shear lowers the symmetry and $\lambda$ survives.

To stay in the harmonic regime the test uses a defect with one thousandth of the misfit in the 216-atom cell, with results scaled back up. The trace is 14.878 eV from the stress and 14.879 eV from the forces. For $P_{xy}$ the stress gives 6.746 eV, and so do the forces with the internal term. Without it they give 7.794 eV, 16% too much. The residual stress contains the correction already, because the whole cell has relaxed.

The defect at full misfit in the same cell has trace 14.777 eV and $P_{xy}=7.327$ eV. Compared with the scaled-up weak defect, the trace is 0.7% lower and $P_{xy}$ is 9% higher, so the dipole is not exactly proportional to the misfit. The definition through the energy slope needs no harmonic core, so the strong-defect values are the ones to use.

## Releasing the cell

Let the lattice vectors relax too. At small strain

$$E(\varepsilon)=E(0)-P:\varepsilon+\frac{V_0}{2}\,\varepsilon:C_d:\varepsilon+O(V_0\varepsilon^3).$$

The defect changes the elastic response of a finite region. Its contribution to $V_0C_d$ therefore stays finite as the cell grows, and $C_d=C+O(1/V_0)$, where $C$ is the relaxed host stiffness. Setting the derivative to zero gives

$$V_0\,C_d:\varepsilon^*=P,\qquad \varepsilon^*=\frac{S:P}{V_0}+O(V_0^{-2}),$$

with compliance $S=C^{-1}$. The cubic energy term adds $V_0\varepsilon^2\sim1/V_0$ to the balance of terms of order one, so it too is a relative correction of order $1/V_0$.

The relaxation volume is the volume of the relaxed defect cell minus that of the host cell with the same number of lattice sites:

$$V_{\rm rel}=V_0\left[\det(1+\varepsilon^*)-1\right]=V_0\,\mathrm{Tr}\,\varepsilon^*+O(1/V_0)=S_{iikl}P_{kl}+O(1/V_0).$$

It is not the formation volume. For a vacancy, the latter adds one atomic volume, because the removed atom must be placed elsewhere on the crystal.

Putting $\varepsilon^*$ back, the linear term gives $-P:S:P/V_0$ and the quadratic one half of that with the opposite sign. The energy released is

$$E(0)-E(\varepsilon^*)=\frac{P:S:P}{2V_0}$$

at leading order. In the ring this reads $(Ka\delta)^2/(2KaNa)=K\delta^2/(2N)$. Directly, the closed ring stores $\tfrac12T^2[(N-1)/K+1/K']=K\delta^2/[2(N-1+\kappa)]$ and the open chain nothing, which agrees for large $N$.

## What cubic symmetry does

The formula $V_{\rm rel}=S_{iikl}P_{kl}$ holds at leading order for a host of any symmetry. In a cubic host it simplifies. Consider $t_{kl}=C_{iikl}$, a symmetric tensor of second rank that must share the symmetry of the crystal. A half-turn about $x$ reverses $t_{xy}$ and $t_{xz}$, and one about $y$ reverses $t_{yz}$, so all three vanish. The threefold axis along $[111]$ permutes the diagonal elements, so they are equal, and $C_{iikl}=t\,\delta_{kl}$.

A hydrostatic strain $e\,\delta_{kl}$ then produces the stress $te\,\delta_{ij}$. Mean stress over volume strain is the bulk modulus, $te/(3e)=B$, so $t=3B$. Read backwards, a stress $\delta_{ij}$ produces the strain $\delta_{kl}/(3B)$. Because $S_{iikl}=S_{klii}$,

$$S_{iikl}=\frac{\delta_{kl}}{3B},\qquad V_{\rm rel}=\frac{\mathrm{Tr}\,P}{3B}.$$

The three comes from the trace: $\mathrm{Tr}\,P/3$ is the mean outward push, and dividing by $B$ turns it into a volume. At this order the shear part of $P$ changes the shape of the crystal and leaves its volume alone. The computed host obeys the identity: a uniaxial strain gives $C_{11}+2C_{12}=1078.4+2\times126.1=1330.6$ GPa, and $3B=1330.5$ GPa.

A uniaxial host shows the failure. There $S_{iikl}$ has two different diagonal values, $\chi_\perp$ and $\chi_\parallel$, the linear compressibilities across and along the axis, and

$$V_{\rm rel}=\chi_\perp(P_{xx}+P_{yy})+\chi_\parallel P_{zz}.$$

Two defects with equal trace can then have different volumes. If $P_{ij}=p\,\delta_{ij}$, the result is $p(2\chi_\perp+\chi_\parallel)=p/B$, where $B=1/S_{iijj}$ is now the modulus under hydrostatic pressure with the shape free to change. In a uniaxial host this is in general smaller than the modulus found by scaling all lengths equally, and much smaller in a layered crystal; in a cubic host the two coincide. With this $B$ the trace formula returns, so either a cubic host or an isotropic dipole is sufficient.

## Two roads to the volume

For 512 atoms, $V_0=2.912\ \mathrm{nm^3}$ and the residual stress is $-0.2709$ GPa on the diagonal. With 1 GPa $=6.2415\ \mathrm{eV/nm^3}$,

$$P_{xx}=2.912\times0.2709\times6.2415=4.924\ \mathrm{eV},$$

$$V_{\rm rel}=\frac{14.773}{3\times2768.2}\ \mathrm{nm^3}=1.779\times10^{-3}\ \mathrm{nm^3}.$$

The other road frees the cell and measures its volume:

| atoms | $\mathrm{Tr}\,P/(3B)$ | free cell | difference |
|---|---|---|---|
| 64 | 1.78183 | 1.77319 | −0.00864 |
| 216 | 1.77941 | 1.77687 | −0.00254 |
| 512 | 1.77893 | 1.77786 | −0.00107 |

The unit is $10^{-3}\ \mathrm{nm^3}$; the extra digits serve to expose the small difference. It is 0.5% of the volume at 64 atoms and 0.06% at 512. The cell grows eightfold between these two, and $8\times0.00107=0.0086$: the difference falls as $1/V_0$, as derived.

The limit can be taken explicitly. If $X_n=X_\infty+b/n^3$ for cells of $n^3$ cubic units, then $64X_4-27X_3=37X_\infty$. This gives 1.7786 by both roads. The two approach it from opposite sides. Changed stiffness, host nonlinearity and the periodic images can all contribute at this order, and the calculation does not separate them.

The released energy tests the whole tensor. All diagonal elements of $P$ are equal here, and so are the three shear elements, so

$$P:S:P=\frac{P_{xx}^2}{B}+\frac{3P_{xy}^2}{C_{44}} .$$

The first term is three times $P_{xx}$ times the strain $P_{xx}/(3B)$. The second is six times $P_{xy}$ times $P_{xy}/(2C_{44})$. With $C_{44}=575.9$ GPa $=3594\ \mathrm{eV/nm^3}$ and $P_{xy}=7.325$ eV, the sum is $0.00876+0.04479=0.05355$ eV nm³. Divided by $2V_0$ it gives 9.19 meV, against 9.20 meV from the two relaxed energies. Shear supplies 84% of the release and, at leading order, none of the volume.

## A slightly wrong lattice constant

If the cell is too long by a fraction $\delta_L$, the host itself carries the stress $3B\delta_L$ on each diagonal element. Without the host subtraction the trace acquires the error

$$-V_0\times3\times3B\delta_L=-9BV_0\delta_L ,$$

which grows with the cell while the true trace stays constant. For $\delta_L=10^{-4}$ and 216 atoms this is $-9\times2768.2\times1.2285\times10^{-4}=-3.06$ eV. The raw trace is indeed 11.72 eV instead of 14.78 eV, an error of 21% from a length error of 0.01%. Subtracting the stress of the perfect host in the same cell restores 14.78 eV. A larger cell reduces the error from the defect and amplifies the one from the reference, so the subtraction matters most in large cells.

## From one defect to a doped crystal

At concentration $c$ each defect has the volume $1/c$. If the long bonds are spread evenly over the four $\langle111\rangle$ directions, the signs of $P_{xy}$ are $+,-,-,+$ and average to zero, as do the other shear elements. A free crystal then has the linear strain $cV_{\rm rel}/3$, and a clamped one the pressure $c\,\mathrm{Tr}\,P/3$. For $c=10^{19}\ \mathrm{cm^{-3}}=0.01\ \mathrm{nm^{-3}}$,

$$\frac{0.01\times1.779\times10^{-3}}{3}=5.9\times10^{-6},\qquad \frac{0.01\times14.77}{3}\ \mathrm{eV/nm^3}=7.9\ \mathrm{MPa}.$$

If all long bonds pointed along one direction, the volume would be the same at this order, but a shear strain $cP_{xy}/(2C_{44})=1.0\times10^{-5}$ would remain.

Two neglected effects can be sized. A vibrational mode whose frequency varies as $\omega\propto V^{-\gamma}$ has $\partial F/\partial\omega=U/\omega$, with $F$ its free energy and $U$ its mean energy, so it pushes outward with $-dF/d\ln V=\gamma U$. If the defect changes $\gamma$ by about one for modes carrying the energy of one atom, 0.21 eV at 300 K in this model, the volume moves by $0.21/2768=0.08\times10^{-3}\ \mathrm{nm^3}$, or 4%. This is the scale set by the assumed change of $\gamma$, not a calculated shift; the actual one can be much smaller.

A change of charge can matter more. Let $\epsilon=E_0-E_+$ be the level from which an electron is removed to a fixed reference energy, each energy being relaxed in its own charge state, and $a_V=d\epsilon/d\ln V$. Hydrostatic strain $e$ has $d\ln V=3\,de$, so $\mathrm{Tr}\,P/3=-dE/d\ln V$. Subtracting the neutral from the positive state gives

$$\frac{\mathrm{Tr}\,P_+-\mathrm{Tr}\,P_0}{3}=a_V,\qquad V_+-V_0^{\rm rel}=\frac{a_V}{B},$$

where $V_0^{\rm rel}$ is the neutral relaxation volume. Each eV of $a_V$ moves the volume by $0.36\times10^{-3}\ \mathrm{nm^3}$, 20% of the neutral value. If the reference energy itself shifts with strain, $a_V$ changes with it. A relaxation volume of a charged defect has no definite meaning until the electron's reservoir is named.

Beside real nitrogen-doped diamond, the lattice constant and stiffness are close to the usual rough values, and $10^{19}\ \mathrm{cm^{-3}}$, about 57 atoms per million, is an ordinary content for synthetic nitrogen-rich crystals. The model's long bond relaxes to 0.191 nm, 23% above the host bond; the real elongation is roughly of this size. The preferred lengths are nevertheless round choices, not derived from electrons, so $1.8\times10^{-3}\ \mathrm{nm^3}$, or 0.31 of an atomic volume, is the model's answer and not a prediction for nitrogen. Real crystals often break the assumption that every defect is neutral, because other defects take electrons from nitrogen. If a fraction $x$ of the nitrogen is ionized, its mean relaxation volume moves by $xa_V/B$: 10% per eV of $a_V$ for $x=0.5$. For nitrogen the change need not be small. Ionization removes the electron that lengthens the one bond and leaves four equal bonds. In the model, four bonds of host length give $P=0$, a loss of the whole neutral volume. This corresponds to $a_V=-14.77/3=-4.9$ eV and a shift of $-50\%$ at $x=0.5$, and shorter bonds make it larger. The model has no electrons, so this figure leaves out any strain dependence of the reservoir. The defects that take the electrons change their own volume as well, and the strain of the whole crystal contains both changes. The full set of computed values is in the numerical output below.

## Numbers as computed

```
lattice constant 0.357 nm, host bond 0.15459 nm
alpha 130 N/m, beta 85 N/m
preferred defect bonds / host bond: 1.30 (one), 0.97 (three)
host B 443.51 GPa = 2768.18 eV/nm^3
host C11 1078.4, C12 126.1, C44 575.9 GPa
relaxed defect bonds, 512 atoms: 0.19085 (long), 0.14900 (short) nm
--- 64 atoms, V0 0.36399 nm^3
residual stress xx -2.1711, xy -3.2273 GPa
P_xx 4.9324, P_xy 7.3320, trace 14.7973 eV
volume from trace/(3B) 1.78183 1e-3 nm^3
volume from free cell  1.77319 1e-3 nm^3
gap free minus trace   -0.00864 1e-3 nm^3
energy released 73.7841 meV, P:S:P/(2V0) 73.7095 meV
--- 216 atoms, V0 1.22848 nm^3
residual stress xx -0.6424, xy -0.9555 GPa
P_xx 4.9257, P_xy 7.3267, trace 14.7772 eV
volume from trace/(3B) 1.77941 1e-3 nm^3
volume from free cell  1.77687 1e-3 nm^3
gap free minus trace   -0.00254 1e-3 nm^3
energy released 21.8105 meV, P:S:P/(2V0) 21.8037 meV
--- 512 atoms, V0 2.91195 nm^3
residual stress xx -0.2709, xy -0.4030 GPa
P_xx 4.9244, P_xy 7.3252, trace 14.7732 eV
volume from trace/(3B) 1.77893 1e-3 nm^3
volume from free cell  1.77786 1e-3 nm^3
gap free minus trace   -0.00107 1e-3 nm^3
energy released 9.1956 meV, P:S:P/(2V0) 9.1944 meV
--- dilute limit from 216 and 512 atoms
trace of P 14.7703 eV
volume from trace 1.77858, from free cell 1.77859 1e-3 nm^3
volume / atomic volume 0.3127
--- checks
64 atoms, energy differences: trace 14.7973, P_xy 7.3320 eV
weak defect (misfit x 0.001), scaled up, 216 atoms:
  trace: stress 14.8783, forces 14.8785 eV
  P_xy: stress 6.7464, forces with internal term 6.7464, without 7.7939 eV
cell too long by 0.0001, 216 atoms: raw trace 11.7191, subtracted 14.7802 eV
  predicted shift of raw trace -3.0606 eV
trace with atoms frozen on sites, 512 atoms 17.5226 eV
--- concentration 1e+19 cm^-3
free linear strain 5.929e-06
clamped pressure 7.888 MPa
--- sizes of neglected effects
vibrational energy per host atom at 300 K 0.2096 eV
  divided by B 0.0757 1e-3 nm^3
defect change of vibrational energy -0.0192 eV
  divided by B -0.0070 1e-3 nm^3
charge change, per 1 eV deformation potential 0.3612 1e-3 nm^3
```
